# Negative parabolic magnetoresistance from interactions confined to the longitudinal conductivity

**Q.** In a two-dimensional electron gas with a single mobility, the Drude resistivity does not depend on magnetic field. You now add a correction to the conductivity that does not depend on field either. How can a magnetoresistance come out of that?

**A.** Because conductivity and resistivity are inverse tensors, and the correction enters one component only. Take a degenerate gas of sheet density \(n\), mobility \(\mu=e\tau/m\) and transport time \(\tau\), with \(e>0\), and define

\[
\sigma_0=ne\mu=\frac1{\rho_0},\qquad x=\mu B,\qquad s=\frac{\delta\sigma}{\sigma_0}.
\]

With current density \(\mathbf j=\hat\sigma\mathbf E\), the model is

\[
\hat\sigma=\begin{pmatrix}\sigma_{xx}&\sigma_{xy}\\-\sigma_{xy}&\sigma_{xx}\end{pmatrix},\quad
\sigma_{xx}=\frac{\sigma_0}{1+x^2}+\delta\sigma(T),\quad
\sigma_{xy}=\frac{\sigma_0x}{1+x^2}.
\]

The inverse has \(\rho_{xx}=\sigma_{xx}/\Delta\) and \(\rho_{yx}=\sigma_{xy}/\Delta\), where \(\Delta=\sigma_{xx}^2+\sigma_{xy}^2\). Without the correction \(\Delta=\sigma_0^2/(1+x^2)\), so the field dependence of \(\sigma_{xx}\) cancels and \(\rho_{xx}=\rho_0\). A constant added to \(\sigma_{xx}\) spoils that cancellation.

**Q.** Spoiling a cancellation need not give a parabola. Do the inversion without expanding.

**A.** Put \(u=1+x^2\). Then

\[
\frac{\Delta}{\sigma_0^2}=\Big(\frac1u+s\Big)^2+\frac{x^2}{u^2}
=\frac{1+x^2}{u^2}+\frac{2s}{u}+s^2=\frac{1+2s+s^2u}{u}.
\]

Dividing \(\sigma_{xx}=\sigma_0(1+su)/u\) by this gives

\[
\frac{\rho_{xx}}{\rho_0}=\frac{1+su}{1+2s+s^2u}.
\]

At zero field \(u=1\), and the ratio is \((1+s)/(1+s)^2=1/(1+s)\). Subtract this value over a common denominator. The numerator becomes

\[
(1+su)(1+s)-(1+2s+s^2u)=su-s=sx^2 .
\]

Since \(1+2s+s^2u=(1+s)^2+s^2x^2\), the result within the model is

\[
\rho_{xx}(B)-\rho_{xx}(0)=\frac{\rho_0\,s\,x^2}{(1+s)\left[(1+s)^2+s^2x^2\right]} .
\]

For \(-1<s<0\) this is negative. Its derivative with respect to \(x^2\) is \(\rho_0s(1+s)/[(1+s)^2+s^2x^2]^2\), also negative, so the resistivity falls monotonically. The field appears in the denominator only through \(s^2x^2\), so the curve is a parabola as long as \(|s|x\ll1+s\).

**Q.** At very large field your formula tends to \(\rho_{xx}\to\rho_0/s\), a negative resistivity. Something is wrong.

**A.** The algebra is right, but the input has been carried too far. The Drude part of \(\sigma_{xx}\) shrinks as \(1/(1+x^2)\) while \(\delta\sigma\) stays fixed, so at \(1+x^2=1/|s|\) the total \(\sigma_{xx}\) vanishes. A perturbative correction must be small compared with the component it corrects, which requires

\[
|s|(1+x^2)\ll1 .
\]

At high field this is stricter than the condition for a parabolic shape. The physics of the model fails before the parabola does.

**Q.** Then give me the small-\(s\) form, and say which quantity you call the curvature.

**A.** Expand the ratio to first order:

\[
\frac{\rho_{xx}}{\rho_0}\simeq1+su-2s=1+s(x^2-1),
\qquad
\rho_{xx}\simeq\rho_0+\rho_0^2(x^2-1)\,\delta\sigma .
\]

I call the coefficient of \(B^2\) the curvature \(c\); it is half the second derivative. Because \(\rho_0\mu=1/(ne)\),

\[
c=\rho_0^2\mu^2\,\delta\sigma=\frac{\delta\sigma(T)}{(ne)^2}.
\]

The mobility has dropped out, except for whatever enters \(\delta\sigma\) through \(\tau\). Keeping all powers of \(s\), the zero-field curvature is \(\delta\sigma/[(ne)^2(1+s)^3]\).

At \(x=1\) the first-order correction vanishes. The full expression there is \((1+2s)/(1+2s+2s^2)\simeq1-2s^2\). Curves for different temperatures, at fixed \(\rho_0\) and \(\mu\), therefore nearly cross at \(\mu B=1\), with a mismatch of second order in \(s\).

**Q.** Any scattering mechanism changes \(\sigma_{xx}\). Why would phonons or a little extra disorder not give the same parabola?

**A.** They change the mobility, and a mobility change alters both components. Let the relative change be \(\epsilon\). Differentiating the Drude expressions with respect to \(\ln\mu\) gives

\[
\delta\sigma_{xx}=\epsilon\sigma_0\frac{1-x^2}{(1+x^2)^2},\qquad
\delta\sigma_{xy}=\epsilon\sigma_0\frac{2x}{(1+x^2)^2}.
\]

The linear response of \(\rho_{xx}=\sigma_{xx}/\Delta\) follows from

\[
\frac{\partial\rho_{xx}}{\partial\sigma_{xx}}=\frac{\sigma_{xy}^2-\sigma_{xx}^2}{\Delta^2}=-\rho_0^2(1-x^2),
\qquad
\frac{\partial\rho_{xx}}{\partial\sigma_{xy}}=-\frac{2\sigma_{xx}\sigma_{xy}}{\Delta^2}=-2x\rho_0^2 .
\]

Adding the two contributions,

\[
\delta\rho_{xx}=-\epsilon\rho_0\frac{(1-x^2)^2+4x^2}{(1+x^2)^2}=-\epsilon\rho_0 .
\]

The field dependence cancels. The cancellation needs both parts: the particular field dependence of \(\delta\sigma_{xx}\) and the \(\delta\sigma_{xy}\) that goes with it. A constant \(\delta\sigma\) in \(\sigma_{xx}\) alone has neither, and a magnetoresistance remains.

**Q.** So everything rests on \(\delta\sigma\) being negative, temperature dependent and confined to \(\sigma_{xx}\). Where does that come from?

**A.** The confinement, \(\delta\sigma_{xy}=0\), is an assumption of the model, taken from the theory of interacting electrons in the diffusive regime \(k_BT\tau/\hbar\ll1\) and a classical magnetic field. The second input is the one-loop conductivity correction of that theory. In units \(\hbar=k_B=1\), each interaction channel contributes

\[
\delta\sigma=-\frac{2\sigma}{\pi}\int_0^{1/\tau}\!d\omega\,
\frac{\partial}{\partial\omega}\!\left[\omega\coth\frac{\omega}{2T}\right]
\mathrm{Im}\!\int\!\frac{d^2q}{(2\pi)^2}\frac{U\,Dq^2}{(Dq^2-i\omega)^3}.
\]

Here \(D\) is the diffusion constant, \(\nu\) the density of states including spin, and \(\sigma=e^2\nu D\). I do not derive this formula, but its value can be worked out in full.

**Q.** Start with the Coulomb interaction. Its strength should appear in the answer.

**A.** Without a nearby metal gate, screening removes it. The density response is \(\Pi=\nu Dq^2/(Dq^2-i\omega)\). At long wavelength the bare interaction is so large that \(U=1/(V^{-1}+\Pi)\to1/\Pi\). With \(y=Dq^2\) and \(d^2q/(2\pi)^2=dy/(4\pi D)\), the momentum integral becomes

\[
\frac1{4\pi\nu D}\int_0^\infty\frac{dy}{(y-i\omega)^2}
=\frac1{4\pi\nu D}\,\frac1{-i\omega}=\frac{i}{4\pi\nu D\,\omega}.
\]

The prefactor is then \((2e^2\nu D/\pi)/(4\pi\nu D)=e^2/(2\pi^2)\), which in ordinary units is

\[
G_0=\frac{e^2}{2\pi^2\hbar}.
\]

The diffusion constant has cancelled. A classical field reduces both \(\sigma_{xx}\) and the diffusion constant by \(1/(1+x^2)\), so the same cancellation leaves the prefactor independent of field.

**Q.** Electrons also have spin. What do the triplet channels do?

**A.** There are three, each with a short-range coupling \(F/\nu\), where \(F>-1\) is the triplet Fermi-liquid parameter. Screening gives

\[
U=\frac{F/\nu}{1+F\Pi/\nu}=\frac F\nu\,\frac{y-i\omega}{(1+F)y-i\omega}.
\]

In the momentum integral, rotate the contour to \(y=-i\omega p\) with \(p>0\). The poles lie on the positive imaginary axis and are not crossed, and the integrand falls as \(1/y^2\), so the arc at infinity gives nothing. The result is the singlet value multiplied by

\[
t=F\int_0^\infty\frac{p\,dp}{[(1+F)p+1](p+1)^2}.
\]

Partial fractions turn the integrand, without the factor \(F\), into

\[
-\frac{1+F}{F^2}\frac1{(1+F)p+1}+\frac1{F^2}\frac1{p+1}+\frac1F\frac1{(p+1)^2}.
\]

The two logarithms combine to \(-\ln(1+F)/F^2\), and the last term gives \(1/F\). Hence

\[
t=1-\frac{\ln(1+F)}F,\qquad K=1+3t .
\]

For \(F<0\), \(t\) is negative and the triplet opposes the singlet. \(K\) reaches zero near \(F=-0.45\), since \(\ln(0.55)/(-0.45)\approx4/3\). Below that value the sign of the magnetoresistance would reverse, so the negative parabola requires \(K>0\).

**Q.** The frequency integral remains. Is the logarithm's argument known, or only its form?

**A.** Only its form. Put \(y=\hbar\omega/k_BT\), \(f(y)=y\coth(y/2)\) and \(\Lambda=\hbar/(k_BT\tau)\gg1\). Since \(f'(\Lambda)\to1\), integration by parts gives

\[
\int_0^\Lambda\frac{f'(y)}y\,dy\simeq\ln\Lambda-\int_0^\infty f''(y)\ln y\,dy .
\]

To find the constant, write \(f=y+2y/(e^y-1)\) and integrate by parts twice:

\[
M(a)=\int_0^\infty y^af''\,dy=2a(a-1)\Gamma(a)\zeta(a)=2(a-1)\Gamma(a+1)\zeta(a).
\]

This holds for \(a>1\) and is continued to \(a=0\), where \(M(0)=1\). The logarithmic derivative there is \(M'(0)=-1-\gamma_E+\ln2\pi\), which is the integral needed. The sharp cutoff therefore adds \(1+\gamma_E-\ln2\pi=-0.26\) to the logarithm.

A smoother cutoff at the same scale would change that number, so I absorb it into the definition of the cutoff:

\[
\delta\sigma(T)=-KG_0\ln\frac{\hbar}{k_BT\tau},
\qquad
c(T)\simeq-\frac{KG_0}{(ne)^2}\ln\frac{\hbar}{k_BT\tau}.
\]

For \(\Lambda\to\infty\) the slope does not depend on the constant:

\[
\frac{dc}{d\ln T}=\frac{KG_0}{(ne)^2}.
\]

For \(K>0\) the parabola is negative and flattens logarithmically on warming. This assumes that \(\tau\) is constant over the temperature range.

**Q.** Put in numbers for a wide-gap device. I suspect the effect is invisible.

**A.** Take an ungated AlGaN/GaN channel at cryogenic temperature, with round parameters: \(n=10^{13}\ \mathrm{cm^{-2}}\), \(\mu=3000\ \mathrm{cm^2/Vs}\), \(m=0.2\,m_e\) and \(F=-0.2\). Then

\[
\sigma_0=(10^{17}\,\mathrm{m^{-2}})\,e\,(0.30\,\mathrm{m^2/Vs})=4.81\ \mathrm{mS},\qquad \rho_0=208.05\ \Omega .
\]

The transport time is 0.341 ps, so \(\hbar/(k_B\tau)=22.4\) K. With \(t=-0.1157\), \(K=1-3(0.1157)=0.653\), and \(G_0=12.33\ \mu\mathrm S\). At 1.5 K,

\[
\delta\sigma=-0.653\times12.33\ \mu\mathrm S\times\ln\frac{22.39}{1.5}=-21.8\ \mu\mathrm S,
\qquad s=-0.453\,\% .
\]

Dividing by \((ne)^2\) gives \(c=-84.8\ \mathrm{m\Omega/T^2}\). Direct inversion gives \(-85.9\), larger in magnitude by the factor \((1+s)^{-3}\). At 2.5 K and 4 K the first-order values are \(-68.8\) and \(-54.0\ \mathrm{m\Omega/T^2}\).

With the interaction correction alone, the resistivity at 1.5 K falls from 209.00 Ω at zero field to 206.85 Ω at 5 T, about one per cent. That is small, but not invisible to a resistance bridge resolving milliohms.

**Q.** Is 5 T still inside the range of your approximations?

**A.** For the inversion, yes. There \(x=1.5\), and \(|s|(1+x^2)=0.0045\times3.25\), about 1.5%. The parabola with the zero-field curvature overstates the magnitude of the exact change by a fraction \([sx/(1+s)]^2=4.7\times10^{-5}\) of that change. From 1.5 to 4 K, \(k_BT\tau/\hbar\) runs from 0.07 to 0.18. The thermal frequency scale is \(2\pi k_BT/\hbar\), however, and its product with \(\tau\) runs from 0.42 to 1.12. The diffusive law is therefore a rough approximation at the cold end and an extrapolation at 4 K. For smooth disorder and \(x\gg1\), the finite cyclotron radius \(R_c\) cuts off the momentum integral through a factor \(J_0^2(qR_c)\). With the same \(F\) this gives \(c\approx-42\) and \(-20\ \mathrm{m\Omega/T^2}\) at 1.5 and 4 K, half the logarithmic values or less, and a slope of about 22 instead of 31. The example, with \(x\le1.5\), is not deep in that limit, but its numbers can be off by factors of this size.

The near-crossing falls at 3.33 T. The three resistivities there lie within about 0.005 Ω of each other, against a spread of 0.34 Ω at zero field, again with the interaction correction alone.

**Q.** Does the correction disturb the Hall measurement that supplied \(n\)?

**A.** Slightly. From the same inversion,

\[
\rho_{yx}=\frac{\rho_0x}{1+2s+s^2(1+x^2)}\;\longrightarrow\;\frac{B}{ne(1+s)^2}\quad(x\to0).
\]

A reading of \(B/(e\rho_{yx})\) therefore returns \(n(1+s)^2\). In the example this is 0.9910 of the true density at 1.5 K and 0.9942 at 4 K. A drift of 0.3% in apparent density between these temperatures would not, in this model, mean that carriers had appeared.

**Q.** You have left out everything else that bends a magnetoresistance curve. How large is it?

**A.** I compare changes of \(\rho_{xx}\) between 1 and 5 T at 2.5 K, where the interaction term gives \(-1.67\) Ω.

Without spin–orbit coupling, weak localization is largest at zero field, where it adds about \(\rho_0^2G_0\ln(\tau_\phi/\tau)\) to the resistivity. With a dephasing time \(\tau_\phi\approx400\,\tau\), a rough estimate for 1.5 K, that is 3 Ω, more than the whole interaction drop. The curve then has a sharp peak at low field. Spin–orbit coupling, which can be appreciable in GaN channels, can turn this peak into a dip (weak antilocalization). Either feature must be left out of the parabola fit. It is suppressed well above \(B_{tr}=\hbar/(2el^2)=13\) mT, where \(l=157\) nm is the mean free path, but it leaves a tail. Keeping only its backscattering part, and treating it as a mobility correction, I find \(-0.17\) Ω. This calculation assumes isotropic scattering and omits the other part of the correction, which has the opposite sign, so the figure is only an estimate of the size.

Zeeman splitting, with \(g=2\), cuts off two of the triplet channels. To lowest order in the interaction it changes \(\sigma_{xx}\) by

\[
\delta\sigma_Z=2tG_0\,\frac12\int_0^\infty f''(y)\ln\left|1-\frac{h^2}{y^2}\right|dy,
\qquad h=\frac{g\mu_BB}{k_BT},
\]

and the resistivity by \(-0.08\) Ω. This and the localization tail make the apparent parabola steeper here.

Shubnikov–de Haas oscillations are a separate matter. If the quantum lifetime is a quarter of \(\tau\), their leading harmonic has an amplitude of 0.17 Ω at 5 T and 1.5 K without spin splitting. With \(g=2\) the factor \(\cos(\pi gm/2m_e)=0.81\) lowers this to 0.14 Ω, about 6% of the interaction drop from zero field. The amplitude is very sensitive to the quantum lifetime: at half of \(\tau\) it would be about 9 Ω, larger than the drop itself, and the oscillations must then be averaged out before fitting.

**Q.** Could you remove the unwanted terms by subtracting curves taken at two temperatures?

**A.** Some of them. Take the same 1-to-5 T change at 1.5 K minus that at 4 K. The interaction contributes \(-0.755\) Ω. The localization tail contributes only \(-0.0004\) Ω, because at these fields the loops that matter are short and hardly feel dephasing.

The Zeeman term survives, since it depends on \(B/T\), and contributes \(-0.133\) Ω. That is 18% of the interaction signal, a larger share than its 5% in the single curve at 2.5 K. These are lowest-order values; keeping all orders in \(F\), with the exchange-enhanced splitting of a bare \(g=2\), gives about \(-0.15\) Ω (20%) here and \(-0.10\) Ω in the single curve. A slope \(dc/d\ln T\) read from this subtraction would be too large by roughly a fifth if Zeeman splitting were ignored. The Shubnikov–de Haas oscillations do not cancel either: with the shorter quantum lifetime above and \(g=2\), their amplitude at 5 T falls from 0.14 Ω at 1.5 K to 0.07 Ω at 4 K.

For comparison, the law gives a slope of \(31.4\ \mathrm{m\Omega/T^2}\). Evaluating the momentum and frequency integrals numerically and inverting the tensor gives 31.8. The 1.3% difference contains second-order terms in \(s\) and the finite cutoff; the two were required to agree within 4%. The integrals use the sharp cutoff, so this agreement does not test the shape of the cutoff.

**Q.** A real channel may have more than one occupied subband. Would parallel groups of carriers with different mobility not produce their own parabola?

**A.** Yes, and of the opposite sign, provided the groups occupy the same area and so share one electric field. Regions lying side by side are a different case: if the density is uniform, the Hall resistivity is the same everywhere, and variations of mobility alone give no classical magnetoresistance. For overlapping groups without scattering between them, let the mobilities be \(\mu_i=\mu(1+d_i)\), with density-weighted averages \(\langle d\rangle=0\) and \(\langle d^2\rangle=v\). At low field,

\[
\sigma_{xx}\simeq ne\left(\langle\mu\rangle-\langle\mu^3\rangle B^2\right),\qquad
\sigma_{xy}\simeq ne\langle\mu^2\rangle B .
\]

Using \(\rho_{xx}\simeq\sigma_{xx}^{-1}(1-\sigma_{xy}^2/\sigma_{xx}^2)\),

\[
\frac{\rho_{xx}}{\rho_0}\simeq1+B^2\left[\frac{\langle\mu^3\rangle}{\langle\mu\rangle}-\frac{\langle\mu^2\rangle^2}{\langle\mu\rangle^2}\right]
\simeq1+x^2\left[(1+3v)-(1+2v)\right]=1+vx^2 ,
\]

for a small spread with negligible third moment. This cancels the low-field curvature of the interaction term when \(v=|s|\). At 2.5 K that needs an rms mobility spread of only 6.1%. At higher field the term saturates, as \(vx^2/(1+x^2)\) for a small spread: between 1 and 5 T the 6.1% spread cancels only 28% of the interaction change, and full cancellation needs about 11%. If the spread does not change with temperature, subtraction removes this term to leading order.

**Q.** Then how far should an engineer trust the example as a picture of a GaN transistor?

**A.** The density is typical of AlGaN/GaN channels. The mobility is on the low side for cryogenic temperature, where good samples reach roughly \(10^4\ \mathrm{cm^2/Vs}\); a higher value lowers \(\hbar/(k_B\tau)\) and narrows the diffusive window. The example also has no gate, whereas a transistor does. A metal gate at a small distance \(d\) limits the long-wavelength bare interaction to \(e^2d/\varepsilon\), where \(\varepsilon\) is the permittivity. The singlet weight then falls from 1 to \(1-\ln(1+F_s)/F_s\), with \(F_s=\nu e^2d/\varepsilon\). For \(d=20\) nm this is about 0.89, which lowers \(K\) to about 0.54 and the slope by about 17%.

The example assumes a single group of carriers, which is marginal at this density: a self-consistent estimate of the well puts the second subband just below the Fermi level, with 1 to 8% of the electrons above the lowest subband, depending on depletion charge and exchange. If a second subband were occupied and exchanged little momentum with the first, an rms mobility spread of 3% between the overlapping groups would remove about a quarter of the low-field curvature at 2.5 K, since \((3/6.1)^2\approx0.24\), but only about 7% of the change between 1 and 5 T. The value of \(F\) is also uncertain. A rough static-screening estimate gives \(-0.24\) instead of \(-0.2\), which lowers \(K\), and with it the slope, by about 13%. Spin–orbit coupling, left out of the example, acts the other way: spin relaxation at a rate comparable with \(k_BT/\hbar\) weakens the triplet channels, and their complete suppression would give \(K=1\), a slope about 50% larger. The sharp-cutoff constant of \(-0.26\) alone reduces the magnitude of the curvature by 10 to 15%, and an exponential cutoff at the same scale reduces it by about 30%. The absolute curvature is therefore uncertain by at least that much even within the theory. Because \(\Lambda\) is only 6 to 15 here, the slope is affected too: the exponential cutoff lowers it by about 19% between 1.5 and 4 K.

The logarithmic law does not carry over to room-temperature operation. With \(\tau\) held at its cryogenic value, \(k_BT\tau/\hbar\) would be 13 at 300 K. Phonons shorten \(\tau\), but it would have to fall by far more than a factor of ten to restore the diffusive condition. The logarithmic law is a tool for cryogenic characterization of the channel; the main values are in the numerical output below.

## Computed values

```
sheet density = 1.00e+13 cm^-2; mobility = 3000 cm2/Vs
mass = 0.20 m_e; F = -0.20; permittivity = 9.5
g factor = 2.0; transport/quantum lifetime = 4.0
F from static screening (rough) = -0.242
sigma0 = 4.8065 mS; rho0 = 208.050 ohm/sq
tau = 0.3411 ps; hbar/(k tau) = 22.39 K
Fermi energy = 119.7 meV; kF*l = 124.1
mean free path = 156.5 nm; B_tr = 13.43 mT
G0 = 12.3315 uS; triplet weight = -0.1157; K = 0.6528
sharp-cutoff constant beside the logarithm = -0.2607
T = 1.5 K: k T tau/hbar = 0.0670; log = 2.7032
  ds = -21.762 uS; s = -0.4528 %
  c first order = -84.777 mohm/T^2
  c by inversion = -85.939 mohm/T^2
  rho_xx(0) = 208.9966 ohm/sq
  rho_xx(mu B=1) = 208.0417 ohm/sq
  rho_xx(5 T) = 206.8482 ohm/sq
  apparent Hall density/n = 0.99097
T = 2.5 K: k T tau/hbar = 0.1117; log = 2.1923
  ds = -17.650 uS; s = -0.3672 %
  c first order = -68.757 mohm/T^2
  c by inversion = -69.520 mohm/T^2
  rho_xx(0) = 208.8171 ohm/sq
  rho_xx(mu B=1) = 208.0447 ohm/sq
  rho_xx(5 T) = 207.0791 ohm/sq
  apparent Hall density/n = 0.99267
T = 4.0 K: k T tau/hbar = 0.1786; log = 1.7223
  ds = -13.866 uS; s = -0.2885 %
  c first order = -54.016 mohm/T^2
  c by inversion = -54.486 mohm/T^2
  rho_xx(0) = 208.6522 ohm/sq
  rho_xx(mu B=1) = 208.0468 ohm/sq
  rho_xx(5 T) = 207.2901 ohm/sq
  apparent Hall density/n = 0.99424
field where mu B = 1: 3.333 T; mu B at 5 T = 1.50
departure from parabola, (s x/(1+s))^2 = 4.65e-05
dc/dlnT: law = 31.362, integrals = 31.779 mohm/T^2
Changes of rho_xx from 1 to 5 T, ohm/sq:
  interaction, 2.5 K = -1.6684
  weak-localization tail, 2.5 K = -0.1669
  Zeeman, 2.5 K = -0.0834
  thermal smearing, 4.0 K = 0.0123
Oscillation amplitude, 5 T, 1.5 K = 0.1687 ohm/sq
Same field change, 1.5 K minus 4.0 K, ohm/sq:
  interaction = -0.7548; localization = -0.0004; Zeeman = -0.1330
rms mobility spread cancelling c at 2.5 K = 6.06 %
k T tau/hbar at 300 K with the same tau = 13.40
```
